**Donor binding in a plane, in the bulk and in a well of finite width**

The program tests that a donor electron confined to a plane is bound by 4 Ry\*, against Ry\* in the bulk, for equal mass and uniform permittivity. Here Ry\* is the effective Rydberg and a\* the effective Bohr radius. It asserts that radial grid solutions reproduce the levels and mean radii in both dimensions, and that the completed-square identity holds for a Gaussian trial function. It also asserts that a variational formula for wells of finite width agrees with a separate solution in two coordinates, lying at most 7% below it. The loss of binding in very thin wells is compared with a linear law, and the ratio moves from 0.88 to 0.96 as the width falls from 0.04 to 0.01 a\*. For a 3 nm well with rough ZnO parameters, the output gives 52.7 meV in the bulk, 211 meV in the strict plane and 86 meV with finite barriers. The last part of the output gives rough figures for effects outside the model. It does not size the response of the lattice to the electron: the 1113 meV printed for the high-frequency permittivity also removes the ions' screening of the fixed donor charge, which is always present. A separate variational estimate in the Fröhlich model gives about 0.3 eV for the strict plane.

## Numerical verification

```python
# Result under test: a donor electron confined to a plane, with the ordinary
# Coulomb attraction 1/rho, is bound by 4 Ry*, against Ry* in the bulk, for
# equal mass and uniform permittivity. A well of finite width binds by less.
# Units inside the functions: length a* (effective Bohr radius), energy Ry*
# (effective Rydberg), so that H = -Laplacian - 2/r.
# rho: in-plane distance; z: distance across the well; D: space dimension.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh


def radial_kinetic(dim, n, t_max):
    """Symmetric kinetic matrix on the graded grid rho = t**2."""
    h = t_max / n
    t = (np.arange(n) + 0.5) * h
    face = np.arange(n + 1) * h
    flux = face**(2 * dim - 3) / (2 * h**2)
    weight = 2 * t**(2 * dim - 1)
    diagonal = (flux[:-1] + flux[1:]) / weight
    off = -flux[1:-1] / np.sqrt(weight[:-1] * weight[1:])
    return diagonal, off, t**2


def radial_levels(dim, centrifugal, count, n=1200, t_max=8.0, potential=None):
    """Lowest levels and the mean radius of the lowest one."""
    diagonal, off, rho = radial_kinetic(dim, n, t_max)
    v = -2 / rho if potential is None else potential(rho)
    energy, vec = eigh_tridiagonal(diagonal + centrifugal / rho**2 + v, off,
                                   select='i', select_range=(0, count - 1))
    return energy, np.sum(vec[:, 0]**2 * rho) / np.sum(vec[:, 0]**2)


def subband(width, barrier=None, field=0.0, n_half=400):
    """Lowest level across the well and its probability on a z grid."""
    h = width / 2 / n_half
    half = n_half + (0 if barrier is None else int(4.0 / h))
    z = (np.arange(-half, half) + 0.5) * h
    v = field * np.clip(z, -width / 2, width / 2)
    if barrier is not None:
        v = v + np.where(np.abs(z) > width / 2, barrier, 0.0)
    diagonal = 2 / h**2 + v
    diagonal[[0, -1]] += 1 / h**2
    energy, vec = eigh_tridiagonal(diagonal, -np.ones(len(z) - 1) / h**2,
                                   select='i', select_range=(0, 0))
    prob = vec[:, 0]**2
    return energy[0], z, prob / prob.sum()


def variational_binding(z, prob, donor=0.0):
    """Lower bound on binding from subband function times exp(-alpha r)."""
    distance = np.abs(z - donor)

    def negative(alpha):
        damp = prob * np.exp(-2 * alpha * distance)
        s0, s1 = damp.sum(), (damp * distance).sum()
        return alpha**2 - 4 * alpha * s0 / (s0 + 2 * alpha * s1)
    best = minimize_scalar(negative, bounds=(0.02, 4.0), method='bounded',
                           options={'xatol': 1e-8})
    return -best.fun


def cylinder_binding(width, barrier=None, n_in=40, n_t=140, t_max=4.0):
    """Binding from the full problem in rho and z, donor at the centre."""
    h = width / 2 / n_in
    nz = n_in + (0 if barrier is None else int(3.0 / h))
    z = (np.arange(nz) + 0.5) * h
    dz = np.full(nz, 2 / h**2)
    dz[0], dz[-1] = 1 / h**2, 3 / h**2
    if barrier is not None:
        dz = dz + np.where(z > width / 2, barrier, 0.0)
    oz = -np.ones(nz - 1) / h**2
    e_z = eigh_tridiagonal(dz, oz, eigvals_only=True, select='i',
                           select_range=(0, 0))[0]
    dr, orr, rho = radial_kinetic(2, n_t, t_max)
    coulomb = -2 / np.sqrt(rho[:, None]**2 + z[None, :]**2)
    ham = (kron(diags([orr, dr, orr], [-1, 0, 1]), identity(nz))
           + kron(identity(n_t), diags([oz, dz, oz], [-1, 0, 1]))
           + diags(coulomb.ravel())).tocsc()
    start = np.ones(n_t * nz)
    low = eigsh(ham, k=1, sigma=e_z - 4.2, which='LM', v0=start,
                return_eigenvectors=False)[0]
    return e_z - low


def show(label, value, unit='', digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# Strict plane and bulk, from the same Hamiltonian on a grid
plane_s, plane_radius = radial_levels(2, 0, 3)
plane_p, _ = radial_levels(2, 1, 2)
plane_d, _ = radial_levels(2, 4, 1)
bulk_s, bulk_radius = radial_levels(3, 0, 2)
law = np.array([-1 / (n - 0.5)**2 for n in (1, 2, 3)])
assert np.allclose(plane_s, law, rtol=1e-3)
assert np.allclose(plane_p, law[1:], rtol=1e-3)
assert np.allclose(plane_d, law[2:], rtol=1e-3)
assert np.allclose(bulk_s, [-1, -0.25], rtol=1e-3)
assert abs(plane_s[0] / bulk_s[0] - 4) < 4e-3
assert abs(plane_radius - 0.5) < 1e-3 and abs(bulk_radius - 1.5) < 3e-3

# Completed square on a Gaussian, and the averages for an exponential
x, b = sp.symbols('x b', positive=True)
for dim in (2, 3):
    def average(f):
        return sp.integrate(sp.expand(f) * x**(dim - 1), (x, 0, sp.oo))
    kappa = sp.Rational(2, dim - 1)
    gauss = sp.exp(-b * x**2)
    slope = sp.diff(gauss, x)
    square = average((slope + kappa * gauss)**2)
    energy = average(slope**2) - average(2 * gauss**2 / x)
    assert sp.simplify(square - energy - kappa**2 * average(gauss**2)) == 0
    expo = sp.exp(-b * x)
    norm = average(expo**2)
    assert sp.simplify(average(expo**2 / x) / norm - 2 * b / (dim - 1)) == 0
    assert sp.simplify(average(sp.diff(expo, x)**2) / norm - b**2) == 0

# Loss of binding in a very thin well, from the subband-averaged attraction
thin_ratio = []
thin_widths = (0.04, 0.01)
flat = radial_levels(2, 0, 1, t_max=4.5)[0][0]
for width in thin_widths:
    _, z, prob = subband(width)

    def averaged(rho):
        return -2 * (prob / np.sqrt(rho[:, None]**2 + z**2)).sum(axis=1)
    level = radial_levels(2, 0, 1, t_max=4.5, potential=averaged)[0][0]
    thin_ratio.append((level - flat) / (32 * width * (0.25 - 1 / np.pi**2)))
assert abs(thin_ratio[1] - 1) < 0.08
assert abs(thin_ratio[1] - 1) < abs(thin_ratio[0] - 1)

# Both ends of the variational formula
assert abs(variational_binding(*subband(1e-4)[1:]) - 4) < 0.002
assert abs(variational_binding(*subband(40.0)[1:]) - 1) < 0.02

# Example: rough typical values for a ZnO well in (Mg,Zn)O
mass, eps, width_nm, barrier_mev = 0.28, 8.5, 3.0, 300.0
eps_fast, phonon_mev, gap_mev, lattice_nm = 3.7, 72.0, 3300.0, 0.32
field_mv_cm, donors_cm2, temperature = 0.5, 1e11, 300.0
m_si = mass * const.m_e
a_si = 4 * np.pi * eps * const.epsilon_0 * const.hbar**2 / (m_si * const.e**2)
ry = const.hbar**2 / (2 * m_si * a_si**2) / const.e * 1e3
a_nm = a_si * 1e9
hydrogen = const.value('Rydberg constant times hc in eV') * 1e3
assert abs(ry / (hydrogen * mass / eps**2) - 1) < 1e-6
width, barrier = width_nm / a_nm, barrier_mev / ry

# Finite width: full solution against the variational formula
e_hard, z_hard, p_hard = subband(width)
e_soft, z_soft, p_soft = subband(width, barrier)
assert abs(e_hard * width**2 / np.pi**2 - 1) < 1e-4
k_in, k_out = np.sqrt(e_soft), np.sqrt(barrier - e_soft)
assert abs(k_in * np.tan(k_in * width / 2) - k_out) < 0.02
hard_var = variational_binding(z_hard, p_hard)
soft_var = variational_binding(z_soft, p_soft)
hard = cylinder_binding(width)
hard_coarse = cylinder_binding(width, n_in=20, n_t=70)
soft = cylinder_binding(width, barrier, n_in=24, n_t=120)
assert abs(hard_coarse / hard - 1) < 0.01
for bound, full in ((hard_var, hard), (soft_var, soft)):
    assert 0.93 * full < bound < 1.005 * full and 1 < full < 4
width_90 = brentq(lambda w: variational_binding(*subband(w)[1:]) - 3.6,
                  0.005, 1.0)
assert abs(cylinder_binding(width_90) - 3.6) < 0.05

# Effects outside the strict model
leak = p_soft[np.abs(z_soft) > width / 2].sum()
edge = variational_binding(z_soft, p_soft, donor=width / 2)
tilt = field_mv_cm * 1e8 * a_si * 1e3 / ry
_, z_tilt, p_tilt = subband(width, barrier, tilt)
tilted = variational_binding(z_tilt, p_tilt)
shift_nm = abs((p_tilt * z_tilt).sum()) * a_nm
frohlich = np.sqrt(hydrogen * mass / phonon_mev) * (1 / eps_fast - 1 / eps)
kt = const.k * temperature / const.e * 1e3
states = m_si * const.k * temperature / (np.pi * const.hbar**2) / 1e4


def ionized_fraction(binding_mev):
    def charge(mu):
        return (states * np.log1p(np.exp(mu))
                - donors_cm2 / (1 + 2 * np.exp(mu + binding_mev / kt)))
    mu = brentq(charge, -60, 10)
    return states * np.log1p(np.exp(mu)) / donors_cm2


print("Tests in scaled units (energy Ry*, length a*)")
show("Plane, grid ground level", plane_s[0], "Ry*", 4)
show("Bulk, grid ground level", bulk_s[0], "Ry*", 4)
show("Ratio plane/bulk from the grid", plane_s[0] / bulk_s[0], "", 4)
show("Plane, grid second s level", plane_s[1], "Ry*", 4)
show("Plane, grid lowest level with |m|=1", plane_p[0], "Ry*", 4)
show("Plane, grid mean radius", plane_radius, "a*", 4)
show("Bulk, grid mean radius", bulk_radius, "a*", 4)
for w, r in zip(thin_widths, thin_ratio):
    show(f"Loss of binding / linear law at L={w} a*", r)
print("Example inputs (rough ZnO/(Mg,Zn)O values)")
show("Mass", mass, "electron masses", 2)
show("Static permittivity", eps, "", 1)
show("Well width", width_nm, "nm", 1)
show("Barrier height", barrier_mev, "meV", 0)
print("Example results")
show("Effective Bohr radius a*", a_nm, "nm")
show("Bulk binding Ry*", ry, "meV", 1)
show("Strict plane binding 4 Ry*", 4 * ry, "meV", 1)
show("Strict plane mean radius", a_nm / 2, "nm", 2)
show("Well width / a*", width, "", 2)
show("Hard walls, full solution", hard, "Ry*")
show("Hard walls, full solution", hard * ry, "meV", 1)
show("Hard walls, variational", hard_var * ry, "meV", 1)
show("Finite barriers, full solution", soft, "Ry*")
show("Finite barriers, full solution", soft * ry, "meV", 1)
show("Finite barriers, variational", soft_var * ry, "meV", 1)
show("Width for 90% of 4 Ry*, hard walls, variational", width_90 * a_nm, "nm")
for w in (1.0, 2.0, 5.0, 10.0):
    value = variational_binding(*subband(w / a_nm)[1:])
    show(f"Hard walls, variational, L={w:.0f} nm", value * ry, "meV", 1)
print("Neglected effects")
show("Subband level, finite barriers", e_soft * ry, "meV", 1)
show("Probability in the barriers", 100 * leak, "%", 1)
show("Donor at interface, variational", edge * ry, "meV", 1)
show("Polar field assumed in well", field_mv_cm, "MV/cm", 1)
show("Centre donor in this field, variational", tilted * ry, "meV", 1)
show("Shift of electron by this field", shift_nm, "nm", 2)
show("Plane binding, barrier permittivity 5% lower", 4 * ry / 0.95**2, "meV", 1)
show("Optical phonon energy, rough input", phonon_mev, "meV", 0)
show("High-frequency permittivity, rough input", eps_fast, "", 1)
show("Frohlich coupling constant", frohlich, "", 2)
show("Plane binding with high-frequency permittivity",
     4 * hydrogen * mass / eps_fast**2, "meV", 0)
show("Band gap, rough input", gap_mev, "meV", 0)
show("Plane kinetic energy / band gap", 4 * ry / gap_mev)
show("Lattice spacing, rough input", lattice_nm, "nm", 2)
show("Plane mean radius / lattice spacing", a_nm / 2 / lattice_nm, "", 1)
show("Thermal energy at 300 K", kt, "meV", 1)
print(f"Donor sheet density, input: {donors_cm2:.1e} cm^-2")
print(f"Thermal density of states at 300 K: {states:.2e} cm^-2")
show("Ionized at 300 K, strict plane", 100 * ionized_fraction(4 * ry), "%", 1)
show("Ionized at 300 K, finite barriers", 100 * ionized_fraction(soft * ry),
     "%", 1)
print("OK")
```

It prints:

```
Tests in scaled units (energy Ry*, length a*)
Plane, grid ground level: -4.0002 Ry*
Bulk, grid ground level: -1.0000 Ry*
Ratio plane/bulk from the grid: 4.0002
Plane, grid second s level: -0.4445 Ry*
Plane, grid lowest level with |m|=1: -0.4444 Ry*
Plane, grid mean radius: 0.5000 a*
Bulk, grid mean radius: 1.5000 a*
Loss of binding / linear law at L=0.04 a*: 0.879
Loss of binding / linear law at L=0.01 a*: 0.959
Example inputs (rough ZnO/(Mg,Zn)O values)
Mass: 0.28 electron masses
Static permittivity: 8.5
Well width: 3.0 nm
Barrier height: 300 meV
Example results
Effective Bohr radius a*: 1.606 nm
Bulk binding Ry*: 52.7 meV
Strict plane binding 4 Ry*: 210.9 meV
Strict plane mean radius: 0.80 nm
Well width / a*: 1.87
Hard walls, full solution: 1.914 Ry*
Hard walls, full solution: 100.9 meV
Hard walls, variational: 95.6 meV
Finite barriers, full solution: 1.630 Ry*
Finite barriers, full solution: 86.0 meV
Finite barriers, variational: 82.3 meV
Width for 90% of 4 Ry*, hard walls, variational: 0.162 nm
Hard walls, variational, L=1 nm: 137.0 meV
Hard walls, variational, L=2 nm: 110.4 meV
Hard walls, variational, L=5 nm: 79.3 meV
Hard walls, variational, L=10 nm: 63.4 meV
Neglected effects
Subband level, finite barriers: 69.2 meV
Probability in the barriers: 7.8 %
Donor at interface, variational: 52.6 meV
Polar field assumed in well: 0.5 MV/cm
Centre donor in this field, variational: 79.8 meV
Shift of electron by this field: 0.38 nm
Plane binding, barrier permittivity 5% lower: 233.7 meV
Optical phonon energy, rough input: 72 meV
High-frequency permittivity, rough input: 3.7
Frohlich coupling constant: 1.11
Plane binding with high-frequency permittivity: 1113 meV
Band gap, rough input: 3300 meV
Plane kinetic energy / band gap: 0.064
Lattice spacing, rough input: 0.32 nm
Plane mean radius / lattice spacing: 2.5
Thermal energy at 300 K: 25.9 meV
Donor sheet density, input: 1.0e+11 cm^-2
Thermal density of states at 300 K: 3.02e+12 cm^-2
Ionized at 300 K, strict plane: 6.4 %
Ionized at 300 K, finite barriers: 51.3 %
OK
```
